Valley splitting and the smooth-alloy assumption

To first order, the valley splitting of an electron in a Si/SiGe well is set by the Fourier component of its confinement at twice the valley wavenumber. Writing that component as an integral over a profile U(z) assumes that the germanium is spread smoothly. Without that assumption the valley coupling gains a random term. In the model well below, with a diffuse top interface 3 nm wide and Ge atoms at independent, continuous positions, this term raises the mean splitting from 44.1 to 68.2 µeV. It also gives the splitting a standard deviation of 34.2 µeV from dot to dot.

1. The first-order result

Let z be the growth direction, pointing from the well into the top barrier. The model keeps one orbital state and two conduction valleys, at wavenumbers +k₀ and −k₀ along z. The basis states are

   |±⟩ = f(r) u±(r) exp(±ik₀z),   f(r) = Φ(R) ψ(z).

Here u± are the periodic parts of the Bloch functions, R is the distance from the axis of the dot, and Φ and ψ are real, normalised envelopes. We write ρ = ψ² and q = 2k₀.

We treat the two states as degenerate and orthogonal, and as coupled through the potential V(r) alone. The product u₊*u₋ is replaced by a constant C, the Bloch overlap factor, assumed to be 1. The off-diagonal element is then

   Δ = ⟨+|V|−⟩ = C ∫ V(r) f(r)² exp(−iqz) d³r.   (1)

A part of V that is independent of z, such as the lateral confinement, multiplies the overlap of the two states and is dropped with it.

The two diagonal elements have the same value ε. With φ = arg Δ, the 2 × 2 matrix has eigenvectors (|+⟩ ± exp(−iφ)|−⟩)/√2 and eigenvalues ε ± |Δ|. The valley splitting is therefore

   E_v = 2|Δ|,   (2)

and φ is the valley phase, referred to the chosen origin of z.

2. Where the assumption enters

Let x(z) be the mean Ge fraction, n the number of atoms per unit volume, and W the assumed shift of the conduction band per unit Ge fraction. We model each Ge atom as a contact potential of strength W/n at its position rⱼ. With U_F(z) the potential energy in the gate field,

   V(r) = U_F(z) + (W/n) Σⱼ δ(r − rⱼ).   (3)

The smooth-alloy assumption replaces the sum of delta functions by its mean, n x(z). The potential becomes U(z) = U_F(z) + W x(z), the integral of Φ² over the plane gives 1, and (1) reduces to

   Δ₀ = C ∫ U(z) ρ(z) exp(−iqz) dz.   (4)

We call E_s = 2|Δ₀| the smooth splitting. Equation (1) is linear in V, so Δ₀ is the mean of Δ over all arrangements of the atoms. The modulus in (2) is not linear. The assumption thus enters as an exchange of two operations: it averages before taking the modulus, whereas each dot takes the modulus for its own arrangement.

3. The model well and its smooth splitting

The interface is a linear ramp of width w = 3 nm. The Ge fraction is 0 for z < 0, equals x_b z/w on the ramp, and stays at x_b for z > w. The Si layer extends to z = −∞, which leaves out the bottom interface. A uniform field of magnitude F pushes the electron towards the ramp and is taken to end at z = w, so that the state is bound. With e the elementary charge and g = W x_b/w − eF,

   U = −eFz for z < 0,   U = gz for 0 < z < w,   U = gw for z > w.

The lateral envelope is Gaussian, Φ² = exp(−R²/ℓ²)/(πℓ²). All the following values are assumed, so the numbers on this page belong to the model:

- cubic lattice constant a = 0.54 nm, with n = 8/a³ for the diamond lattice
- valley wavenumber k₀ = 0.82 × 2π/a, which gives q = 19.1 nm⁻¹
- effective mass along z, m = 0.9 electron masses
- barrier Ge fraction x_b = 0.3
- band shift W = 500 meV, which gives a band offset W x_b = 150 meV
- field F = 5 mV/nm
- dot radius ℓ = 15 nm

The envelope ψ is the ground state of −(ħ²/2m)ψ″ + Uψ = E₀ψ. Define the lengths b₁ = (ħ²/(2meF))^(1/3) and b₂ = (ħ²/(2mg))^(1/3). In the well, ψ is proportional to the Airy function Ai(−z/b₁ − E₀/(eFb₁)). On the ramp it is a combination of Ai and Bi with argument z/b₂ − E₀/(gb₂). In the barrier it decays as exp(−κz), with κ = √(2m(gw − E₀))/ħ. Matching ψ and ψ′ at both ends of the ramp and normalising gives

   E₀ = 17.0 meV,   ρ(0) = 0.159 nm⁻¹,   ρ(w) = 1.12 × 10⁻⁴ nm⁻¹.

To see what sets Δ₀, integrate (4) by parts twice. The product Uρ is continuous, but its slope jumps wherever U′ does, by ρ times the jump in U′. Those jumps are W x_b/w at z = 0 and −g at z = w. Each integration brings a factor 1/(iq), so

   Δ₀ = −(C/q²) [(W x_b/w) ρ(0) − g ρ(w) exp(−iqw)] + O(q⁻³).   (5)

The leading term comes from the two corners of the ramp. The lower corner alone gives |Δ₀| ≈ 21.9 µeV. Numerical integration of (4) gives |Δ₀| = 22.1 µeV, and hence E_s = 44.1 µeV.

4. Dropping the assumption

Now keep the atoms in (3). We place them independently, with mean density n x(z), and let their positions be continuous, as z is in (4). Section 7 ties them to atomic layers instead.

Divide space into small cells of volume dv. The number N_c of Ge atoms in cell c is a Poisson variable whose mean and variance both equal n x dv, and different cells are independent. From here on, angle brackets around a single quantity denote the average over arrangements.

To first order the envelope remains that of the averaged potential U. The fluctuation of V shifts both diagonal elements equally, which leaves E_v unchanged. In the off-diagonal element it gives Δ = Δ₀ + δΔ, with

   δΔ = (CW/n) Σ_c (N_c − ⟨N_c⟩) f(r_c)² exp(−iqz_c).   (6)

This is the correction, and its mean is zero. To find its size, multiply (6) by its complex conjugate and average. Terms from different cells vanish by independence. In the terms from a single cell the phase factor cancels against its conjugate, leaving

   σ² = ⟨|δΔ|²⟩ = (CW/n)² ∫ n x(z) f(r)⁴ d³r.

The integral of Φ⁴ over the plane is 1/(2πℓ²). Writing M₂ = ∫ x ρ² dz, we obtain

   σ² = C² W² M₂ / (2πℓ² n).   (7)

The wavenumber q has disappeared. For a fixed envelope, the smooth coupling (5) falls as q⁻², while σ does not depend on q.

The cross term between Δ₀ and δΔ averages to zero, so the mean square splitting is

   ⟨E_v²⟩ = 4(|Δ₀|² + σ²) = E_s² + 8⟨|δΔ|²⟩/2 = E_s² + 4σ².   (8)

This relation needs no assumption about the shape of the distribution.

Squaring (6) without the conjugate keeps the phase factor, now at 2q. We measure the result by the ratio

   η = |⟨δΔ²⟩|/σ² = |∫ x ρ² exp(−2iqz) dz| / M₂.   (9)

The component of δΔ along a direction at angle α in the complex plane has variance [σ² + Re(exp(−2iα)⟨δΔ²⟩)]/2. This lies between (1 − η)σ²/2 and (1 + η)σ²/2, so η = 0 means equal variance in all directions.

For weak disorder, σ ≪ |Δ₀|, split δΔ into a part δ∥ along Δ₀ and a part δ⊥ across it. Expanding the modulus gives

   E_v = E_s + 2δ∥ + δ⊥²/|Δ₀| + …

With η = 0 each part has variance σ²/2. The splitting then has standard deviation √2 σ to leading order, and its mean is

   ⟨E_v⟩ ≈ E_s + σ²/E_s.   (10)

The scatter is of first order in σ, and the shift of the mean is of second order and upward.

5. Size of the correction at a 3 nm interface

The envelope of section 3 gives M₂ = 2.79 × 10⁻⁴ nm⁻¹. Equation (7) then yields

   σ = 31.1 µeV,   σ/|Δ₀| = 1.41.

The rms correction is larger than the term it corrects. By (8) the rms splitting is 76.3 µeV, against the smooth value of 44.1 µeV.

To see which parameters control the ratio, define a length λ by λ² = (w/x_b) M₂/ρ(0)². It measures how far the electron reaches into the ramp, and here λ = 0.331 nm. Dividing σ by the lower-corner term of (5) gives

   σ/|Δ₀| ≈ q²λ / (ℓ √(2πn x_b/w)).   (11)

The Bloch factor C has cancelled, so the comparison does not rest on its assumed value. The ratio falls as 1/ℓ, because a wider dot averages over more atoms while Δ₀ stays the same. With the other parameters fixed, σ equals |Δ₀| at ℓ = 21.2 nm. The condition σ ≪ |Δ₀| behind (10) requires a dot much wider than this, and the model dot does not meet it.

6. The distribution of splittings

To find the mean at this disorder strength we need the distribution of Δ. Every cumulant of a Poisson count equals its mean, so the cell sum (6) also gives

   ⟨|δΔ|⁴⟩ = (2 + η² + 1/N) σ⁴,   N = nπℓ² M₂²/M₄,

where M₄ = ∫ x ρ⁴ dz. The number N is an effective count of the Ge atoms that contribute. A complex Gaussian variable with equal variance in all directions has fourth moment 2σ⁴, which is the limit N → ∞, η → 0. The model has N = 1200 and η = 0.0063, and we adopt that Gaussian limit as a premise for this section.

The density of Δ in the complex plane is then exp(−|Δ − Δ₀|²/σ²)/(πσ²). Integrating over the phase and substituting E_v = 2|Δ| gives the Rice distribution

   p(E_v) = (E_v/(2σ²)) exp(−(E_v² + E_s²)/(4σ²)) I₀(E_v E_s/(2σ²)),   (12)

where I₀, and I₁ below, are modified Bessel functions. With ν = |Δ₀|²/σ², its mean is

   ⟨E_v⟩ = √π σ exp(−ν/2) [(1 + ν) I₀(ν/2) + ν I₁(ν/2)].   (13)

For large ν this reduces to (10). For ν = 0 it gives √π σ, so a profile with a vanishing smooth component still has a finite mean splitting.

The model has ν = 0.502, and (13) gives ⟨E_v⟩ = 68.2 µeV, which is 55 % above E_s. Combining this with (8) gives a standard deviation of 34.2 µeV. Although the mean rises, integration of (12) shows that 27 % of dots lie below E_s, and 6.1 % lie below a chosen threshold of 20 µeV.

The valley phase is scattered too. It differs from arg Δ₀ by more than π/2 when δ∥ < −|Δ₀|. That event has probability erfc(|Δ₀|/σ)/2, which is 16 % here.

7. Putting the atoms on layers

Now restrict the atoms to the (001) layers of the diamond lattice, at heights z_k = (k + s)d with k an integer and d = a/4. The offset s fixes the layers relative to the lower corner. Each site holds Ge independently with probability x(z_k), so its occupation has variance x(1 − x). Replacing the sum within a layer by an integral with nd sites per unit area gives

   ⟨Δ⟩ = C ∫ U_F ρ exp(−iqz) dz + CWd Σ_k x(z_k) ρ(z_k) exp(−iqz_k),

   σ² = [C²W²d/(2πℓ²n)] Σ_k x(z_k) [1 − x(z_k)] ρ(z_k)².

Equation (8) holds with ⟨Δ⟩ in place of Δ₀. Two placements give:

- A layer on the corner, s = 0: |⟨Δ⟩| = 39.5 µeV, σ = 30.1 µeV, rms splitting 99.2 µeV.
- The corner midway between layers, s = 1/2: |⟨Δ⟩| = 11.5 µeV, σ = 30.4 µeV, rms splitting 65.0 µeV.

In both cases σ is within 5 % of the value from (7), whose sum carries no phase factor. The mean coupling samples a phase that advances by qd = 2.58 rad per layer, and it changes by more than a factor of 3 between the two placements. In this model the random term is thus much less sensitive to the position of the corner than the mean coupling is.

8. Range of validity

The results hold for two valleys and one orbital state, in first-order perturbation theory with the envelope of the averaged potential. They use one constant Bloch factor for both the field and the atoms, and contact potentials at independent positions. The mean Ge profile is a linear ramp, uniform across the dot, with no bottom interface. The means and probabilities of section 6 further require continuous positions and the Gaussian limit.